# Inductive voltage overshoot at turn-off, and what capacitance does to it: test program

```python
# Result under test: a current falling at rate s in a loop of inductance L
# raises the switch voltage above the bus by u = L*s (no capacitance, no clamp).
# With capacitance C across the switch, already at the bus voltage and carrying
# no current when the fall starts, and with no losses, a sudden ramp of
# duration T = I0/s gives the peak 2*L*s*sin(min(w*T, pi)/2), w = 1/sqrt(L*C).
# If the slew grows linearly to s over an onset time, the ringing is reduced.
# Consistent units: nH, A, ns, V, nF, nJ  (1 nH * 1 A/ns = 1 V).
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.constants import physical_constants, hbar, e

L = 10.0          # loop inductance, nH
s = 5.0           # magnitude of current slew, A/ns
I0 = 20.0         # current before turn-off, A
V0 = 400.0        # bus voltage, V
T = I0 / s        # duration of the linear fall, ns
overshoot = L * s


def channel_current(t, onset):
    """Prescribed switch-channel current; the slew grows during the onset."""
    if t < onset:
        fallen = s * t**2 / (2 * onset)
    else:
        fallen = s * (t - onset / 2)
    return max(I0 - fallen, 0.0)


def simulate(C, onset, t_end):
    """Integrate the loop and charge equations; return times and overshoot."""
    def rates(t, state):
        u, loop_current = state
        return [(loop_current - channel_current(t, onset)) / C, -u / L]
    times = np.linspace(0.0, t_end, 20001)
    sol = solve_ivp(rates, (0.0, t_end), [0.0, I0], method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-9, max_step=t_end / 500)
    assert sol.success
    return sol.t, sol.y[0]


def sudden_peak_formula(C):
    w = 1 / np.sqrt(L * C)
    return 2 * overshoot * np.sin(min(w * T, np.pi) / 2)


# Energy road: stored magnetic energy divided by the charge passed in the fall
charge = quad(lambda t: channel_current(t, 0.0), 0.0, T)[0]
stored_energy = 0.5 * L * I0**2
voltage_from_energy = stored_energy / charge
assert abs(voltage_from_energy - overshoot) < 1e-8

# Atomic-unit road: the inductance unit is built from hbar, e and the hartree
hartree_J = physical_constants["Hartree energy"][0]
hartree_eV = physical_constants["Hartree energy in eV"][0]
time_au = physical_constants["atomic unit of time"][0]
current_au = physical_constants["atomic unit of current"][0]
L_au = L * 1e-9 / (hbar**2 / (e**2 * hartree_J))
s_au = s * 1e9 * time_au / current_au
step_hartree = L_au * s_au
step_eV = step_hartree * hartree_eV
assert abs(step_eV - overshoot) < 1e-6

# Sudden ramp with capacitance: complete waveforms and peaks
C_threshold = 9 * T**2 / (np.pi**2 * L)
sudden_peaks = {}
for C in (0.001, 0.1, C_threshold, 2.5):
    w = 1 / np.sqrt(L * C)
    t, u = simulate(C, 0.0, T + 2 * np.pi / w)
    expected = np.where(
        t < T, overshoot * (1 - np.cos(w * t)),
        2 * overshoot * np.sin(w * T / 2) * np.sin(w * (t - T / 2)))
    # The slope of the channel current jumps at T, which limits accuracy there
    assert np.max(np.abs(u - expected)) < 0.02
    sudden_peaks[C] = u.max()
    assert abs(u.max() - sudden_peak_formula(C)) < 0.02
assert abs(sudden_peaks[C_threshold] - overshoot) < 0.02
assert sudden_peaks[2.5] < overshoot < sudden_peaks[0.1]

# Gradual onset of the slew: ringing about the inductive value L*s
C_small = 0.001
onset = 1.0
w_small = 1 / np.sqrt(L * C_small)
t, u = simulate(C_small, onset, T + onset / 2)
ring = 2 * np.sin(w_small * onset / 2) / (w_small * onset)
after = t >= onset
expected = overshoot * (1 - ring * np.cos(w_small * (t - onset / 2)))
assert np.max(np.abs(u[after] - expected[after])) < 0.02
gradual_peak = u.max()
gradual_bound = overshoot * (1 + 2 / (w_small * onset))
assert abs(gradual_peak - overshoot * (1 + abs(ring))) < 0.02
assert gradual_peak < gradual_bound

print(f"Loop inductance: {L:.1f} nH")
print(f"Current slew magnitude: {s:.1f} A/ns")
print(f"Initial current: {I0:.1f} A")
print(f"Bus voltage: {V0:.1f} V")
print(f"Current fall time: {T:.2f} ns")
print(f"Inductive overshoot: {overshoot:.2f} V")
print(f"Device voltage during fall: {V0 + overshoot:.2f} V")
print(f"Electron energy step: {step_eV:.4f} eV")
print(f"Electron energy step: {step_hartree:.5f} hartree")
print(f"Stored magnetic energy: {stored_energy:.1f} nJ")
print(f"Charge passed during fall: {charge:.2f} nC")
print(f"Overshoot from energy balance: {voltage_from_energy:.2f} V")
for C in (0.001, 0.1, 2.5):
    w = 1 / np.sqrt(L * C)
    print(f"C = {C:.3f} nF: angular frequency {w:.4f} rad/ns")
    print(f"C = {C:.3f} nF: ramp angle w*T {w * T:.3f} rad")
    print(f"C = {C:.3f} nF: simulated sudden-ramp peak {sudden_peaks[C]:.2f} V")
    print(f"C = {C:.3f} nF: formula sudden-ramp peak "
          f"{sudden_peak_formula(C):.2f} V")
print(f"Capacitance where peak equals L*s: {C_threshold:.3f} nF")
print(f"Simulated peak at that capacitance: {sudden_peaks[C_threshold]:.2f} V")
print(f"Slew onset time in gradual case: {onset:.2f} ns")
print(f"Capacitance in gradual case: {C_small:.3f} nF")
print(f"Simulated peak in gradual case: {gradual_peak:.2f} V")
print(f"Upper bound in gradual case: {gradual_bound:.2f} V")
print("checks complete")
```

Running it gives:

```
Loop inductance: 10.0 nH
Current slew magnitude: 5.0 A/ns
Initial current: 20.0 A
Bus voltage: 400.0 V
Current fall time: 4.00 ns
Inductive overshoot: 50.00 V
Device voltage during fall: 450.00 V
Electron energy step: 50.0000 eV
Electron energy step: 1.83747 hartree
Stored magnetic energy: 2000.0 nJ
Charge passed during fall: 40.00 nC
Overshoot from energy balance: 50.00 V
C = 0.001 nF: angular frequency 10.0000 rad/ns
C = 0.001 nF: ramp angle w*T 40.000 rad
C = 0.001 nF: simulated sudden-ramp peak 100.00 V
C = 0.001 nF: formula sudden-ramp peak 100.00 V
C = 0.100 nF: angular frequency 1.0000 rad/ns
C = 0.100 nF: ramp angle w*T 4.000 rad
C = 0.100 nF: simulated sudden-ramp peak 100.00 V
C = 0.100 nF: formula sudden-ramp peak 100.00 V
C = 2.500 nF: angular frequency 0.2000 rad/ns
C = 2.500 nF: ramp angle w*T 0.800 rad
C = 2.500 nF: simulated sudden-ramp peak 38.94 V
C = 2.500 nF: formula sudden-ramp peak 38.94 V
Capacitance where peak equals L*s: 1.459 nF
Simulated peak at that capacitance: 50.00 V
Slew onset time in gradual case: 1.00 ns
Capacitance in gradual case: 0.001 nF
Simulated peak in gradual case: 59.59 V
Upper bound in gradual case: 60.00 V
checks complete
```
